# Trap-filled voltage limit of an iron-doped GaInAsP blocking layer

## Result

An iron-doped GaInAsP layer of thickness $L$ lies between two n-type contacts. Before electrons are injected, it contains a uniform density $N_e$ of empty deep acceptors, each of which can hold one electron. The trap-filled voltage limit is

$$V_{\mathrm{TFL}}=\frac{qN_eL^2}{2\varepsilon},\qquad N_e=N_{\mathrm{Fe}}-N_D .$$

Here $q>0$ is the elementary charge and $\varepsilon=\varepsilon_r\varepsilon_0$ the permittivity. $N_{\mathrm{Fe}}$ is the density of iron centres that act as single acceptors, and $N_D<N_{\mathrm{Fe}}$ is the net density of shallow donors. Below $V_{\mathrm{TFL}}$ some centres remain empty. Above it the layer must contain free electrons that no centre can hold, so trap-controlled blocking is lost.

The premises are:

- The layer is planar and uniform, and its initial state is neutral: each net donor has given its electron to an iron centre.
- The injecting contact supplies electrons freely, so that the field at this contact is zero. Voltage drops inside the contacts and built-in voltages are neglected.
- There is no hole injection and no field ionisation of filled centres.

## Question

A model layer has thickness 1000 nm and an active iron density of 1.6 × 10¹⁶ cm⁻³. Its net donor density is assumed to be 4 × 10¹⁵ cm⁻³ and its relative permittivity is assumed to be 12.5. The voltage across it is 7 V. In which direction, and by how much, does $V_{\mathrm{TFL}}$ respond to each of the following changes, made one at a time from this base state?

- **A.** The thickness is reduced to 800 nm at fixed concentrations.
- **B.** The active iron density is raised to 2 × 10¹⁶ cm⁻³.
- **C.** The net donor density is raised to an assumed 8 × 10¹⁵ cm⁻³.
- **D.** The relative permittivity is raised to an assumed 13.5.
- **E.** The thickness is increased to 1500 nm while the iron dose per area, $S=N_{\mathrm{Fe}}L$, stays fixed. The iron is spread uniformly and $N_D$ is unchanged.

**Answer.** The limit falls in A, C and D and rises in B and E. Changes A and C bring it below the applied voltage, so in these two cases trap-controlled blocking is lost.

## Prediction by reasoning

The result can be written as a product of a charge and a distance:

$$V_{\mathrm{TFL}}=\frac{1}{\varepsilon}\,(qN_eL)\,\frac{L}{2}.$$

The first bracket is the magnitude of the trapped charge per area when all initially empty centres are filled. The factor $L/2$ is the mean distance from this charge to the collecting contact. A change acts through the charge, the distance or the permittivity.

In the base state the donors occupy $1/4$ of the iron centres, so $3/4$ of the centres are empty.

**A: thinner layer.** The thickness becomes $4/5$ of its old value. The charge per area and the mean distance both shrink by this factor. The limit therefore falls to $(4/5)^2=16/25$ of its base value.

**B: more iron.** The iron density grows by $1/4$ of its old value. The donors are already compensated, so every added centre is empty. The empty density grows from $3/4$ to $1$ in units of the old iron density, and the limit rises by the factor $4/3$. The relative response is larger than the relative change in iron.

**C: more donors.** The donor density doubles, and the added donors fill a further $1/4$ of the iron centres before injection begins. The empty fraction drops from $3/4$ to $1/2$, and the limit falls to $2/3$ of its base value.

**D: higher permittivity.** The same trapped charge produces a smaller field. The limit is inversely proportional to $\varepsilon_r$ and falls to $25/27$ of its base value.

**E: thicker layer, fixed iron dose.** Two effects compete. The mean distance grows by the factor $3/2$. The number of iron centres per area is unchanged, but the number of donors per area also grows by $3/2$. In units of the iron dose, the empty centres decrease from $3/4$ to $1-3/8=5/8$, which is a factor $5/6$. The product is $(3/2)(5/6)=5/4$, so the limit rises.

## Proof of the limit

Let $x$ run from the injecting contact at $x=0$ to the collecting contact at $x=L$. The electrostatic potential is $\phi$, with $\phi(0)=0$ and $\phi(L)=V>0$. Define $G=d\phi/dx$; the electric field is then $-G$.

Let $m(x)$ be the density of electrons captured after injection begins, and $n(x)$ the density of free electrons. The initial state is neutral, so the charge density is $-q(m+n)$. Poisson's equation gives

$$\frac{dG}{dx}=\frac{q}{\varepsilon}\,[m(x)+n(x)],\qquad G(0)=0,\qquad 0\le m\le N_e,\quad n\ge0 .$$

Integrating once from the injecting contact and once more across the layer gives

$$V=\frac{q}{\varepsilon}\int_0^L\!dx\int_0^x\!dy\,[m(y)+n(y)] .$$

For a given $y$, the outer variable runs from $y$ to $L$. Exchanging the order of integration therefore gives

$$V=\frac{q}{\varepsilon}\int_0^L (L-y)\,[m(y)+n(y)]\,dy .$$

**Complete filling.** Put $m=N_e$ and $n=0$. Since $\int_0^L(L-y)\,dy=L^2/2$, the voltage is $qN_eL^2/(2\varepsilon)$, which is the stated limit.

**Below the limit.** If $m$ were equal to $N_e$ throughout the layer, the condition $n\ge0$ would require $V\ge V_{\mathrm{TFL}}$. Hence some centres are empty when $V<V_{\mathrm{TFL}}$.

**Above the limit.** The trapped electrons contribute at most $V_{\mathrm{TFL}}$ to the voltage, because $m\le N_e$. The remainder must come from free electrons. With the weighted mean density

$$\bar n=\frac{2}{L^2}\int_0^L(L-y)\,n(y)\,dy ,$$

this condition reads

$$\bar n\ \ge\ \frac{2\varepsilon\,(V-V_{\mathrm{TFL}})}{qL^2}\qquad (V>V_{\mathrm{TFL}}).$$

The right-hand side is positive. This proves that free electrons are unavoidable above the limit, even if every centre is filled.

### Check through the potential barrier

The zero-field condition can be tested on a layer whose centres are all filled, with free charge omitted. Let the contacts have potentials $0$ and $V$, and leave the field at the injecting contact open. Poisson's equation then has the solution

$$\phi(x)=V\frac{x}{L}-\frac{qN_e}{2\varepsilon}\,x(L-x).$$

Its slope at the injecting contact is $(V-V_{\mathrm{TFL}})/L$. For $0\le V<V_{\mathrm{TFL}}$ this slope is negative, and the potential has a minimum at

$$x_m=\frac L2\left(1-\frac{V}{V_{\mathrm{TFL}}}\right),\qquad
\phi(x_m)=-\frac{V_{\mathrm{TFL}}}{4}\left(1-\frac{V}{V_{\mathrm{TFL}}}\right)^2 .$$

A negative potential raises the potential energy of an electron, so the filled layer presents a barrier of height $-q\phi(x_m)$. The barrier vanishes at $V=V_{\mathrm{TFL}}$, where the slope at the injecting contact is zero. The two descriptions give the same limit.

## Calculation of the responses

The base layer has an empty-centre density of 1.20 × 10¹⁶ cm⁻³ and a limit of 8.69 V. This is above the applied 7 V. Inserting each changed value into the result gives the following table.

| State | $V_{\mathrm{TFL}}$ (V) | Change from base (V) | Ratio to base |
|---|---:|---:|---:|
| Base | 8.69 | 0 | 1 |
| A: thinner layer | 5.56 | −3.13 | 0.640 |
| B: more iron | 11.6 | 2.90 | 1.33 |
| C: more donors | 5.79 | −2.90 | 0.667 |
| D: higher permittivity | 8.04 | −0.643 | 0.926 |
| E: thicker, fixed iron dose | 10.9 | 2.17 | 1.25 |

The ratios agree with the fractions found by reasoning. B and C shift the limit by equal and opposite amounts because both concentration steps are 4.00 × 10¹⁵ cm⁻³ and the result depends on the difference $N_{\mathrm{Fe}}-N_D$.

At 7 V, the lower bound on $\bar n$ is 3.11 × 10¹⁵ cm⁻³ in case A and 1.67 × 10¹⁵ cm⁻³ in case C. The limits in B, D and E remain above the applied voltage.

### Small changes

For small independent changes in $L$, $N_{\mathrm{Fe}}$, $N_D$ and $\varepsilon$, differentiation of the result gives

$$\frac{dV_{\mathrm{TFL}}}{V_{\mathrm{TFL}}}
=2\frac{dL}{L}
+\frac{N_{\mathrm{Fe}}}{N_e}\frac{dN_{\mathrm{Fe}}}{N_{\mathrm{Fe}}}
-\frac{N_D}{N_e}\frac{dN_D}{N_D}
-\frac{d\varepsilon}{\varepsilon}.$$

In the base state the coefficient of the relative iron change is 1.33, and that of the relative donor change is −0.333. Both coefficients grow in magnitude as $N_D$ approaches a fixed $N_{\mathrm{Fe}}$, because their common denominator $N_e$ tends to zero.

### Where the response in E changes sign

With fixed dose $S$, the iron density is $S/L$, and the limit becomes

$$V_{\mathrm{TFL}}(L)=\frac{q}{2\varepsilon}\,(SL-N_DL^2),\qquad 0<L<\frac{S}{N_D}.$$

Its derivative is proportional to $S-2N_DL$. The limit therefore has its maximum at

$$L_*=\frac{S}{2N_D},\qquad V_{\mathrm{TFL}}(L_*)=\frac{qS^2}{8\varepsilon N_D}.$$

For the model layer $L_*$ is 2000 nm and the maximum is 11.6 V. The thickness in E lies below $L_*$, so the whole step from the base thickness is on the rising side.

Let $L_0$ be the base thickness. Equating the limits at $L$ and $L_0$ gives

$$(L-L_0)\,[S-N_D(L+L_0)]=0 .$$

Besides $L=L_0$, this has the solution $L=S/N_D-L_0$, which is 3000 nm here. At that thickness the longer mean distance and the smaller trapped charge cancel, and the response is zero.

### Restoring the limit after C

If the higher donor density of case C remains and the iron concentration is held fixed, thickness can restore the base limit. Equality requires $N_{e,C}L_C^2=N_eL_0^2$, where $N_{e,C}$ is the empty-centre density in case C. Hence

$$L_C=L_0\sqrt{\frac{N_e}{N_{e,C}}},$$

which is 1225 nm. The loss of empty centres by the factor $2/3$ is offset by an increase in thickness by the factor $\sqrt{3/2}$.